# The Stutzmann-Jackson-Tsai law for the Staebler-Wronski effect and the conditions behind its exponents: a program that tests the result

```python
# Stutzmann-Jackson-Tsai law for the Staebler-Wronski effect, under test:
#   N^3 - N_start^3 = 3 eta B G^2 t / K^2, so N ~ G^(2/3) t^(1/3) at late times.
# N: defect density; G: pair generation rate; t: exposure time;
# n, p: mobile electron and hole densities; B n p: tail recombination rate;
# eta: broken weak bonds per tail recombination event;
# K: effective capture coefficient of defects with charge states +, 0, -.
# capture = (electron by 0, electron by +, hole by 0, hole by -).
# Material-like inputs are rough model values, in cm, s, eV and K.
import numpy as np
from math import sqrt, log, exp
from scipy import constants
from scipy.integrate import solve_ivp
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq


def effective_capture(capture):
    cn0, cnp, cp0, cpm = capture
    r = sqrt(cp0 * cpm / (cn0 * cnp))
    s = sqrt(cn0 * cp0 / (cnp * cpm))
    K = (sqrt(r) * cn0 + cp0 / sqrt(r)) / (1 + 2 * s)
    return K, r, s


def pair_density(N, G, B, K):
    return 2 * G / (K * N + sqrt((K * N) ** 2 + 4 * B * G))


def exposure_time(N, N_start, G, B, K, eta):
    def primitive(u):
        return G / (3 * u ** 3) + B / u
    u_end = pair_density(N, G, B, K)
    u_start = pair_density(N_start, G, B, K)
    return (primitive(u_end) - primitive(u_start)) / (eta * B * K)


def closed_density(t, N_start, G, B, K, eta):
    # Growth can never exceed eta*G, which supplies the upper bracket.
    upper = (N_start + eta * G * t) * 1.001
    return brentq(lambda N: exposure_time(N, N_start, G, B, K, eta) / t - 1,
                  N_start, upper)


def kinetic_run(G, B, eta, N_start, times, capture):
    """Time-dependent rate equations; no quasi-steady assumption."""
    cn0, cnp, cp0, cpm = capture

    def rates(t, y):
        n, p, minus, N = y
        plus = minus + n - p
        neutral = N - plus - minus
        e0, ep = cn0 * n * neutral, cnp * n * plus
        h0, hm = cp0 * p * neutral, cpm * p * minus
        tail = B * n * p
        return [G - e0 - ep - tail, G - h0 - hm - tail, e0 - hm, eta * tail]

    K = effective_capture(capture)[0]
    u = pair_density(N_start, G, B, K)
    run = solve_ivp(rates, (0, times[-1]), [u, u, 0.1 * N_start, N_start],
                    method="Radau", t_eval=times, rtol=1e-7, atol=1e-12)
    assert run.success
    return run.y[3]


# Tests in scaled units: full kinetics against the derived law.
scaled = (1.0, 10.0, 0.4, 2.0)
K_scaled = effective_capture(scaled)[0]
test_times = [1.5e8, 3.0e8]
N_low = kinetic_run(0.01, 1.0, 0.01, 1.0, test_times, scaled)
N_high = kinetic_run(0.02, 1.0, 0.01, 1.0, test_times, scaled)
time_exponent = log(N_low[1] / N_low[0]) / log(2)
light_exponent = log(N_high[1] / N_low[1]) / log(2)
cubic = (1 + 3 * 0.01 * 0.01 ** 2 * test_times[1] / K_scaled ** 2) ** (1 / 3)
kinetic_ratio = N_low[1] / cubic
assert abs(time_exponent - 1 / 3) < 5e-3
assert abs(light_exponent - 2 / 3) < 5e-3
assert abs(kinetic_ratio - 1) < 5e-3
early = kinetic_run(0.01, 1e6, 1e-5, 0.5, [5e6], scaled)[0]
early_ratio = (early - 0.5) / (1e-5 * 0.01 * 5e6)
assert abs(early_ratio - 1) < 0.02
assert abs(early / closed_density(5e6, 0.5, 0.01, 1e6, K_scaled, 1e-5) - 1) < 5e-3

# Worked example, rough regime of a hydrogenated amorphous silicon absorber.
capture = (1e-8, 1e-7, 4e-9, 2e-8)
K, r, s = effective_capture(capture)
beta, theta, eta = 1e-9, 2000.0, 5e-10
B = beta * theta
G, N_start = 3e21, 5e15
hours = 1000.0
t = hours * constants.hour
temperature = 300.0
k_eV = constants.k / constants.e
kT = k_eV * temperature
tail_width, tail_edge, band_states = 0.045, 2e21, 1e20
energy = np.linspace(0, 1.0, 1001)
weight = np.full(energy.size, energy[1] - energy[0])
weight[[0, -1]] *= 0.5


def make_tail(width):
    states = tail_edge * np.exp(-energy / width) * weight
    release = band_states * np.exp(-energy / kT)
    return lambda p: float(np.dot(states, p / (p + release)))


def linear_tail(p):
    return theta * p


exponential_tail = make_tail(tail_width)


def carriers(N, G, trapped, charge_weight):
    """Solve carrier balance and neutrality; charge_weight=0 drops carrier charge."""
    cn0, cnp, cp0, cpm = capture

    def branch(log_x):
        x = exp(log_x)
        minus, plus = x * cn0 / cpm, cp0 / (x * cnp)
        neutral = N / (1 + minus + plus)
        loss = neutral * (x * cn0 + cp0)
        top = log(G / loss)

        def balance(q):
            p = exp(q)
            return (loss * p + beta * x * p * trapped(p)) / G - 1
        p = exp(brentq(balance, top - 20, top + 0.01, xtol=1e-11))
        charge = neutral * (plus - minus)
        charge += charge_weight * (p + trapped(p) - x * p)
        return charge / N, x * p, p

    log_x = brentq(lambda z: branch(z)[0], -12, 12, xtol=1e-11)
    return branch(log_x)[1:]


def tail_rate(N, G, trapped, charge_weight):
    n, p = carriers(N, G, trapped, charge_weight)
    return beta * n * trapped(p)


def growth_curve(rate, stop):
    grid = np.linspace(log(N_start), log(stop), 61)
    slowness = [exp(x) / rate(exp(x)) for x in grid]
    elapsed = CubicSpline(grid, slowness).antiderivative()
    return lambda time: exp(brentq(lambda x: float(elapsed(x)) / time - 1,
                                   grid[0], grid[-1]))


def history(G, trapped, charge_weight):
    return growth_curve(
        lambda N: eta * tail_rate(N, G, trapped, charge_weight), 1e18)


def local_exponents(trapped):
    middle = history(G, trapped, 1)
    more, less = history(1.1 * G, trapped, 1), history(G / 1.1, trapped, 1)
    in_time = log(middle(1.1 * t) / middle(t / 1.1)) / log(1.21)
    in_light = log(more(t) / less(t)) / log(1.21)
    return in_time, in_light


growth = eta * B * G ** 2 / K ** 2
N_law = (3 * growth * t) ** (1 / 3)
N_cubic = (N_start ** 3 + 3 * growth * t) ** (1 / 3)
N_closed = closed_density(t, N_start, G, B, K, eta)
N_cross = sqrt(B * G) / K
share = B * G / (K * N_law) ** 2
u = G / (K * N_law)
n, p = u * sqrt(r), u / sqrt(r)
n_test, p_test = carriers(N_law, G, lambda p: 0.0, 0)
assert abs(sqrt(n_test * p_test) / u - 1) < 1e-7
assert abs(history(G, linear_tail, 0)(t) / N_closed - 1) < 1e-4

late_t = 1000 * t
late_law = (3 * growth * late_t) ** (1 / 3)
late_share = B * G / (K * late_law) ** 2
late_shift = closed_density(late_t, 0.0, G, B, K, eta) / late_law - 1
assert abs(late_shift / (-2 * late_share) - 1) < 0.02

# Tail charge and nonlinear tail filling.
linear_history = history(G, linear_tail, 1)
N_linear = linear_history(t)
N_exponential = history(G, exponential_tail, 1)(t)
very_late = 1e9
assert abs(linear_history(very_late) / (3 * growth * very_late) ** (1 / 3) - 1) < 0.02
linear_exponents = local_exponents(linear_tail)
exponential_exponents = local_exponents(exponential_tail)
a = kT / tail_width
tail_slope = log(exponential_tail(1e13) / exponential_tail(1e12)) / log(10)
narrow = make_tail(0.015)
narrow_slope = log(narrow(1e13) / narrow(1e12)) / log(10)
assert abs(tail_slope - a) < 0.01
assert abs(narrow_slope - 1) < 0.01
rate_19 = tail_rate(1e19, G, exponential_tail, 1)
rate_20 = tail_rate(1e20, G, exponential_tail, 1)
rate_light = tail_rate(1e19, 2 * G, exponential_tail, 1)
assert abs(log(rate_20 / rate_19) / log(10) + 1 + a) < 0.01
assert abs(log(rate_light / rate_19) / log(2) - 1 - a) < 0.01
electron_tail = make_tail(0.025)(n)

# Ten times the light for one hundredth of the time: equal G^2 t.
N_fast_closed = closed_density(t / 100, N_start, 10 * G, B, K, eta)
N_fast_linear = history(10 * G, linear_tail, 1)(t / 100)
N_fast_exponential = history(10 * G, exponential_tail, 1)(t / 100)

# Annealing with one barrier; the other coefficients stay fixed.
barrier, attempt = 1.1, 3e9


def annealed(temp):
    tau = exp(barrier / (k_eV * temp)) / attempt
    saturation = growth * tau
    cube = saturation + (N_start ** 3 - saturation) * exp(-3 * t / tau)
    return tau, saturation ** (1 / 3), cube ** (1 / 3)


tau_cool, sat_cool, N_cool = annealed(300.0)
tau_warm, sat_warm, N_warm = annealed(333.0)
unit = 1e17
check = solve_ivp(lambda time, y: growth / (unit ** 3 * y ** 2) - y / tau_warm,
                  (0, t), [N_start / unit], method="Radau", rtol=1e-9, atol=1e-12)
assert check.success and abs(check.y[0, -1] * unit / N_warm - 1) < 1e-5

weak_bonds = 1e18
N_depleted = growth_curve(
    lambda N: growth / N ** 2 * (1 - N / weak_bonds), 5e17)(t)
thickness_nm, absorption, current_mA = 300.0, 1e4, 15.0
thickness = thickness_nm * 1e-7
G_current = current_mA * 1e-3 / constants.e / thickness
depth = absorption * thickness
back_front = exp(-2 * depth / 3)
mean_ratio = ((1 - back_front) / (2 * depth / 3)
              / ((1 - exp(-depth)) / depth) ** (2 / 3))


def show(label, value, unit_name="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit_name}".rstrip())


show("Kinetic test, time exponent", time_exponent)
show("Kinetic test, light exponent", light_exponent)
show("Kinetic test, N / cubic law", kinetic_ratio, digits=6)
show("Early kinetic growth / (eta G t)", early_ratio)
print("Capture n0, n+, p0, p-:", *[f"{c:.1e}" for c in capture], "cm3/s")
print(f"Ratios r = n/p, s = N-/N0: {r:.4f}, {s:.4f}")
show("Effective capture K", K, "cm3/s")
print(f"beta, B: {beta:.2e}, {B:.2e} cm3/s; theta: {theta:.0f}")
show("Bonds broken per tail event eta", eta)
print(f"G, G from current: {G:.3e}, {G_current:.3e} cm^-3 s^-1")
print(f"Film, current: {thickness_nm:.0f} nm, {current_mA:.0f} mA/cm2")
print(f"Exposure: {hours:.0f} h = {t:.3e} s; T = {temperature:.0f} K")
show("Starting defects", N_start, "cm^-3")
show("Growth constant eta B G^2/K^2", growth, "cm^-9 s^-1")
show("Defects, pure power law", N_law, "cm^-3")
show("Defects, cubic law with start", N_cubic, "cm^-3")
show("Defects, bimolecular loss kept", N_closed, "cm^-3")
show("Crossover density N*", N_cross, "cm^-3")
show("Bimolecular parameter BG/(KN)^2", share)
print(f"Mobile n, p at power-law N: {n:.3e}, {p:.3e} cm^-3")
show("Trapped holes, linear", theta * p, "cm^-3")
show("Trapped holes, exponential tail", exponential_tail(p), "cm^-3")
show("Trapped electrons, 25 meV tail", electron_tail, "cm^-3")
show("Negative defects, ideal neutrality", N_law * s / (1 + 2 * s), "cm^-3")
show("Trapped-hole response time", theta * p / G, "s")
show("Defects, linear tail with charge", N_linear, "cm^-3")
print("Its time, light exponents:", *[f"{x:.4f}" for x in linear_exponents])
print(f"Tail width, kT: {1000*tail_width:.1f}, {1000*kT:.2f} meV")
print(f"Tail edge: {tail_edge:.1e} cm^-3/eV; band: {band_states:.1e} cm^-3")
print(f"Tail filling slope, kT/width: {tail_slope:.4f}, {a:.4f}")
show("Filling slope of 15 meV tail", narrow_slope)
show("Defects, exponential tail, charge", N_exponential, "cm^-3")
print("Its time, light exponents:", *[f"{x:.4f}" for x in exponential_exponents])
print(f"Tail-limit time, light exponents: {1/(2+a):.4f}, {(1+a)/(2+a):.4f}")
print(f"Accelerated exposure: {10*G:.1e} cm^-3 s^-1, {hours/100:.0f} h")
show("Accelerated N, bimolecular only", N_fast_closed, "cm^-3")
show("Accelerated N, linear tail charge", N_fast_linear, "cm^-3")
show("Accelerated N, exponential tail", N_fast_exponential, "cm^-3")
print(f"Anneal barrier, attempt rate: {barrier:.2f} eV, {attempt:.1e} s^-1")
print(f"300 K anneal time: {tau_cool:.3e} s; N: {N_cool:.3e} cm^-3")
print(f"333 K anneal time: {tau_warm:.3e} s; N: {N_warm:.3e} cm^-3")
show("333 K saturation density", sat_warm, "cm^-3")
print(f"Weak bonds, limited N: {weak_bonds:.1e}, {N_depleted:.3e} cm^-3")
print(f"Absorption: {absorption:.1e} cm^-1; back/front N: {back_front:.4f}")
show("Mean N / N at mean light", mean_ratio, digits=6)
print("all assertions hold")
```

Printed output:

```
Kinetic test, time exponent: 0.3329
Kinetic test, light exponent: 0.6663
Kinetic test, N / cubic law: 0.999908
Early kinetic growth / (eta G t): 0.9925
Capture n0, n+, p0, p-: 1.0e-08 1.0e-07 4.0e-09 2.0e-08 cm3/s
Ratios r = n/p, s = N-/N0: 0.2828, 0.1414
Effective capture K: 1.001e-08 cm3/s
beta, B: 1.00e-09, 2.00e-06 cm3/s; theta: 2000
Bonds broken per tail event eta: 5e-10
G, G from current: 3.000e+21, 3.121e+21 cm^-3 s^-1
Film, current: 300 nm, 15 mA/cm2
Exposure: 1000 h = 3.600e+06 s; T = 300 K
Starting defects: 5e+15 cm^-3
Growth constant eta B G^2/K^2: 8.984e+43 cm^-9 s^-1
Defects, pure power law: 9.9e+16 cm^-3
Defects, cubic law with start: 9.901e+16 cm^-3
Defects, bimolecular loss kept: 9.789e+16 cm^-3
Crossover density N*: 7.739e+15 cm^-3
Bimolecular parameter BG/(KN)^2: 0.006111
Mobile n, p at power-law N: 1.610e+12, 5.693e+12 cm^-3
Trapped holes, linear: 1.139e+16 cm^-3
Trapped holes, exponential tail: 1.149e+16 cm^-3
Trapped electrons, 25 meV tail: 1.115e+13 cm^-3
Negative defects, ideal neutrality: 1.091e+16 cm^-3
Trapped-hole response time: 3.795e-06 s
Defects, linear tail with charge: 1.018e+17 cm^-3
Its time, light exponents: 0.3231 0.6614
Tail width, kT: 45.0, 25.85 meV
Tail edge: 2.0e+21 cm^-3/eV; band: 1.0e+20 cm^-3
Tail filling slope, kT/width: 0.5743, 0.5745
Filling slope of 15 meV tail: 1
Defects, exponential tail, charge: 1.026e+17 cm^-3
Its time, light exponents: 0.3526 0.5886
Tail-limit time, light exponents: 0.3884, 0.6116
Accelerated exposure: 3.0e+22 cm^-3 s^-1, 10 h
Accelerated N, bimolecular only: 8.909e+16 cm^-3
Accelerated N, linear tail charge: 1.066e+17 cm^-3
Accelerated N, exponential tail: 8.254e+16 cm^-3
Anneal barrier, attempt rate: 1.10 eV, 3.0e+09 s^-1
300 K anneal time: 1.005e+09 s; N: 9.883e+16 cm^-3
333 K anneal time: 1.482e+07 s; N: 8.833e+16 cm^-3
333 K saturation density: 1.1e+17 cm^-3
Weak bonds, limited N: 1.0e+18, 9.654e+16 cm^-3
Absorption: 1.0e+04 cm^-1; back/front N: 0.8187
Mean N / N at mean light: 0.999168
all assertions hold
```
